# A failing check and its repair

Subject: Gartner collection efficiency of a photodiode with a thick neutral region.

```python
# Result under test: internal collection efficiency of a photodiode,
#     eta = 1 - exp(-alpha*W) / (1 + alpha*L)
# alpha: absorption coefficient, W: depletion width, L: minority diffusion length.
# Light enters at the front of the depletion layer; a thick neutral region follows.
# Lengths are in micrometres and alpha in 1/um unless a name says otherwise.
# The reference is a finite-difference solution of the transport equation
#     d/ds (u' + kappa*u) - u/L^2 + source = 0,
# u = D*density/(photon flux), kappa = (field pushing carriers to s=0)/(kT/q).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded


def gartner(alpha, W, L):
    return 1 - np.exp(-alpha * W) / (1 + alpha * L)


def transport(s, source, L, kappa=0.0, back="sink", edge=0.0):
    """Return u(s) and the flux arriving at s = 0 (conservative scheme)."""
    n, h = len(s), s[1] - s[0]
    kap = np.zeros(n - 1) + kappa          # values at the cell faces
    right, left = 1 / h + kap / 2, 1 / h - kap / 2
    bands = np.zeros((3, n))
    bands[0, 2:] = right[1:] / h
    bands[1, 1:-1] = -(left[1:] + right[:-1]) / h - 1 / L**2
    bands[2, :-2] = left[:-1] / h
    rhs = -np.array(source, dtype=float)
    bands[1, 0], rhs[0] = 1.0, edge
    if back == "sink":
        bands[1, -1], rhs[-1] = 1.0, 0.0
    else:                                   # reflecting back surface
        bands[1, -1] = -2 * right[-1] / h - 1 / L**2
        bands[2, -2] = 2 * left[-1] / h
    u = solve_banded((1, 1), bands, rhs)
    flux = right[0] * u[1] - left[0] * u[0]
    flux += h / 2 * (source[0] - u[0] / L**2)
    return u, flux


def numerical_eta(alpha, W, L):
    """Depletion part by quadrature, neutral part by finite differences."""
    s = np.linspace(0, 25 * L, 50001)
    depletion = quad(lambda x: alpha * np.exp(-alpha * x), 0, W)[0]
    flux = transport(s, alpha * np.exp(-alpha * s), L)[1]
    return depletion + np.exp(-alpha * W) * flux


# ---- tests in units of the diffusion length (L = 1) ----
s = np.linspace(0, 25, 50001)
h = s[1] - s[0]
worst = 0.0
for a in (0.2, 1.0, 5.0):
    source = a * np.exp(-a * s)
    u, flux = transport(s, source, 1.0)
    if a == 1.0:
        profile, peak = s / 2 * np.exp(-s), 1.0
    else:
        profile = a / (1 - a**2) * (np.exp(-a * s) - np.exp(-s))
        peak = np.log(a) / (a - 1)
    assert np.max(np.abs(u - profile)) < 1e-5
    assert abs(s[np.argmax(u)] - peak) < 3 * h
    assert abs(flux - a / (1 + a)) < 1e-5
    assert abs(trapezoid(u, s) - 1 / (1 + a)) < 1e-5
    for width in (0.0, 0.5, 2.0):
        error = abs(numerical_eta(a, width, 1.0) - gartner(a, width, 1.0))
        worst = max(worst, error)
assert worst < 1e-5

# collection probability of a carrier created at one depth
for depth in (0.5, 1.0, 3.0):
    j = int(round(depth / h))
    point = np.zeros_like(s)
    point[j] = 1 / h
    assert abs(transport(s, point, 1.0)[1] - np.exp(-s[j])) < 1e-6

# equilibrium density at the edge only adds a dark flux (density * D / L)
light = 2.0 * np.exp(-2.0 * s)
shift = transport(s, light, 1.0, edge=-0.3)[1] - transport(s, light, 1.0)[1]
assert abs(shift - 0.3) < 1e-5

# weak absorption: eta tends to alpha * (W + L)
weak = numerical_eta(1e-3, 0.5, 1.0)
assert abs(weak / (1e-3 * 1.5) - 1) < 3e-3

# ---- silicon p+n photodiode, rough typical parameters ----
q, T = const.e, 300.0
kT_volt = const.k * T / q
eps = 11.7 * const.epsilon_0 / 100          # F/cm
donors, drop = 1e14, 10.7                   # cm^-3, V (bias plus built-in)
mu_p, mu_n, tau = 450.0, 1400.0, 5e-6       # cm2/Vs, cm2/Vs, s
wavelength_nm, alpha_cm = 850.0, 535.0
index, dead, wafer, thin = 3.65, 0.2, 500.0, 50.0
irradiance = 1e-4                           # W/cm2 inside the silicon
n_i, breakdown = 1e10, 0.3                  # cm^-3, MV/cm (nearer 0.2 at this doping)

D = mu_p * kT_volt                          # cm2/s
L = np.sqrt(D * tau) * 1e4
W = np.sqrt(2 * eps * drop / (q * donors)) * 1e4
alpha = alpha_cm * 1e-4
eta = gartner(alpha, W, L)
drift_part = 1 - np.exp(-alpha * W)
diffusion_part = eta - drift_part
eta_fd = numerical_eta(alpha, W, L)
assert abs(eta_fd - eta) < 1e-5
photon_volt = const.h * const.c / (wavelength_nm * 1e-9) / q
response = eta / photon_volt
reflectance = ((index - 1) / (index + 1))**2

print(f"silicon p+n diode, T = {T:.0f} K, wavelength = {wavelength_nm:.0f} nm")
print(f"donor density = {donors:.1e} cm^-3, junction drop = {drop:.1f} V")
print(f"hole mobility = {mu_p:.0f} cm2/Vs, lifetime = {tau*1e6:.1f} us")
print(f"thermal voltage kT/q = {kT_volt*1e3:.2f} mV")
print(f"hole diffusion coefficient D = {D:.2f} cm2/s")
print(f"alpha = {alpha_cm:.0f} /cm, absorption length = {1/alpha:.2f} um")
print(f"depletion width W = {W:.2f} um")
print(f"diffusion length L = {L:.2f} um")
print(f"alpha*W = {alpha*W:.4f}, exp(-alpha*W) = {np.exp(-alpha*W):.4f}")
print(f"alpha*L = {alpha*L:.4f}")
print(f"collected from depletion layer = {drift_part:.4f}")
print(f"collected from neutral region = {diffusion_part:.4f}")
print(f"lost by recombination = {1-eta:.4f}")
print(f"eta, formula = {eta:.6f}")
print(f"eta, finite differences = {eta_fd:.6f}")
print(f"largest error in dimensionless tests = {worst:.1e}")
print(f"photon energy = {photon_volt:.4f} eV")
print(f"internal responsivity = {response:.4f} A/W")

print("wavelength nm, alpha /cm, depletion part, neutral part, eta:")
for lam, a_cm in ((650, 2800.0), (850, alpha_cm), (1000, 64.0)):
    a = a_cm * 1e-4
    total = gartner(a, W, L)
    assert abs(numerical_eta(a, W, L) - total) < 5e-5
    first = 1 - np.exp(-a * W)
    print(f"  {lam}, {a_cm:.0f}, {first:.4f}, {total-first:.4f}, {total:.4f}")

# ---- size of the neglected effects ----
print(f"bare-surface reflectance (index {index}) = {reflectance:.3f}")
print(f"responsivity with that reflection = {response*(1-reflectance):.3f} A/W")
dead_loss = eta * (1 - np.exp(-alpha * dead))
print(f"eta lost in a dead layer of {dead} um = {dead_loss:.4f}")


def finite_eta(H, back):
    if back == "sink":
        chance = lambda z: np.sinh((H - z) / L) / np.sinh(H / L)
    else:
        chance = lambda z: np.cosh((H - z) / L) / np.cosh(H / L)
    part = quad(lambda z: alpha * np.exp(-alpha * z) * chance(z), 0, H,
                epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    return drift_part + np.exp(-alpha * W) * part


for back in ("sink", "mirror"):
    z = np.linspace(0, thin, 20001)
    flux = transport(z, alpha * np.exp(-alpha * z), L, back=back)[1]
    direct = drift_part + np.exp(-alpha * W) * flux
    assert abs(direct - finite_eta(thin, back)) < 1e-5
print(f"eta change, neutral {wafer:.0f} um, recombining back = "
      f"{finite_eta(wafer, 'sink')-eta:.1e}")
print(f"eta, neutral {thin:.0f} um, recombining back = "
      f"{finite_eta(thin, 'sink'):.4f}")
print(f"eta, neutral {thin:.0f} um, reflecting back = "
      f"{finite_eta(thin, 'mirror'):.4f}")

# drift and diffusion through the whole device, with recombination everywhere;
# the field is the linear one cut off at W. The real field has a tail beyond W,
# which removes most of the loss found here.
peak_field = 2 * drop / (W * 1e-4)          # V/cm
x = np.linspace(0, W + 10 * L, 80001)
faces = (x[1:] + x[:-1]) / 2
kappa = peak_field * 1e-4 / kT_volt * np.clip(1 - faces / W, 0, None)
eta_field = transport(x, alpha * np.exp(-alpha * x), L, kappa=kappa)[1]
debye = np.sqrt(eps * kT_volt / (q * donors)) * 1e4
delta = np.sqrt(np.pi / 2) * debye
estimate = diffusion_part * delta / (L + delta)
assert eta_field < eta
assert abs((eta - eta_field) / estimate - 1) < 0.15
print(f"Debye length = {debye:.3f} um, delta = {delta:.3f} um")
print(f"eta with linear field cut off at W = {eta_field:.4f}")
print(f"loss in this truncated-field model = {eta-eta_field:.5f}")
print(f"estimate of that loss = {estimate:.5f}")

# injection level and ohmic field in the neutral region
photons = irradiance / (photon_volt * q)    # per cm2 per s
z = np.linspace(0, 25 * L, 50001)
source = alpha * np.exp(-alpha * z)
u, flux = transport(z, source, L)
excess = photons * np.exp(-alpha * W) * u.max() * 1e-4 / D
ohmic = eta * photons / (mu_n * donors)     # V/cm, upper bound
flux_ohmic = transport(z, source, L, kappa=ohmic * 1e-4 / kT_volt)[1]
ohmic_change = np.exp(-alpha * W) * (flux_ohmic - flux)
assert excess < 0.01 * donors
print(f"irradiance = {irradiance*1e3:.2f} mW/cm2, flux = {photons:.2e} /cm2/s")
print(f"peak excess hole density = {excess:.2e} cm^-3")
print(f"its depth below the depletion edge = {z[np.argmax(u)]:.1f} um")
print(f"peak excess / donor density = {excess/donors:.1e}")
print(f"eta change from ohmic field, at most = {ohmic_change:.1e}")

photocurrent = response * irradiance
dark_diffusion = q * D * n_i**2 / donors / (L * 1e-4)
dark_generation = q * n_i * W * 1e-4 / (2 * tau)
print(f"photocurrent density = {photocurrent:.2e} A/cm2")
print(f"dark current, diffusion = {dark_diffusion:.1e} A/cm2")
print(f"dark current, depletion generation at full rate over W = {dark_generation:.1e} A/cm2")
print(f"peak field = {peak_field*1e-6:.4f} MV/cm")
print(f"peak field / rough breakdown field = {peak_field*1e-6/breakdown:.3f}")
print(f"eta if alpha is 10 % larger = {gartner(1.1*alpha, W, L):.4f}")
print(f"eta if L is halved = {gartner(alpha, W, L/2):.4f}")
print("OK")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 61, in <module>
    assert np.max(np.abs(u - profile)) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The test domain was 25 diffusion lengths long, which at αL = 0.2 is only five absorption lengths. The far boundary, where the density is set to zero, therefore distorted the profile there by about 1e-3, while the closed solution belongs to an unlimited layer. The profile, peak, flux and recombination tests now use a domain at least 25 times the longer of the two lengths; formulas, tested quantities and tolerances are unchanged. With the same number of points, the grid in those tests is five times coarser for αL = 0.2 only, so the peak test, which allows three grid steps, is looser there in absolute terms.

The change:

```diff
@@ -40,5 +40,8 @@
 
 def numerical_eta(alpha, W, L):
-    """Depletion part by quadrature, neutral part by finite differences."""
+    """Depletion part by quadrature, neutral part by finite differences.
+
+    Carriers born beyond 25 L do not return, so this length serves for the flux.
+    """
     s = np.linspace(0, 25 * L, 50001)
     depletion = quad(lambda x: alpha * np.exp(-alpha * x), 0, W)[0]
@@ -48,19 +51,19 @@
 
 # ---- tests in units of the diffusion length (L = 1) ----
-s = np.linspace(0, 25, 50001)
-h = s[1] - s[0]
 worst = 0.0
 for a in (0.2, 1.0, 5.0):
-    source = a * np.exp(-a * s)
-    u, flux = transport(s, source, 1.0)
+    # the whole profile needs a domain long against both L and 1/alpha
+    y = np.linspace(0, 25 * max(1.0, 1 / a), 50001)
+    source = a * np.exp(-a * y)
+    u, flux = transport(y, source, 1.0)
     if a == 1.0:
-        profile, peak = s / 2 * np.exp(-s), 1.0
+        profile, peak = y / 2 * np.exp(-y), 1.0
     else:
-        profile = a / (1 - a**2) * (np.exp(-a * s) - np.exp(-s))
+        profile = a / (1 - a**2) * (np.exp(-a * y) - np.exp(-y))
         peak = np.log(a) / (a - 1)
     assert np.max(np.abs(u - profile)) < 1e-5
-    assert abs(s[np.argmax(u)] - peak) < 3 * h
+    assert abs(y[np.argmax(u)] - peak) < 3 * (y[1] - y[0])
     assert abs(flux - a / (1 + a)) < 1e-5
-    assert abs(trapezoid(u, s) - 1 / (1 + a)) < 1e-5
+    assert abs(trapezoid(u, y) - 1 / (1 + a)) < 1e-5
     for width in (0.0, 0.5, 2.0):
         error = abs(numerical_eta(a, width, 1.0) - gartner(a, width, 1.0))
@@ -69,4 +72,6 @@
 
 # collection probability of a carrier created at one depth
+s = np.linspace(0, 25, 50001)
+h = s[1] - s[0]
 for depth in (0.5, 1.0, 3.0):
     j = int(round(depth / h))
```

After the repair:

```
silicon p+n diode, T = 300 K, wavelength = 850 nm
donor density = 1.0e+14 cm^-3, junction drop = 10.7 V
hole mobility = 450 cm2/Vs, lifetime = 5.0 us
thermal voltage kT/q = 25.85 mV
hole diffusion coefficient D = 11.63 cm2/s
alpha = 535 /cm, absorption length = 18.69 um
depletion width W = 11.76 um
diffusion length L = 76.27 um
alpha*W = 0.6293, exp(-alpha*W) = 0.5330
alpha*L = 4.0803
collected from depletion layer = 0.4670
collected from neutral region = 0.4280
lost by recombination = 0.1049
eta, formula = 0.895094
eta, finite differences = 0.895094
largest error in dimensionless tests = 6.3e-07
photon energy = 1.4586 eV
internal responsivity = 0.6137 A/W
wavelength nm, alpha /cm, depletion part, neutral part, eta:
  650, 2800, 0.9629, 0.0355, 0.9983
  850, 535, 0.4670, 0.4280, 0.8951
  1000, 64, 0.0725, 0.3042, 0.3767
bare-surface reflectance (index 3.65) = 0.325
responsivity with that reflection = 0.414 A/W
eta lost in a dead layer of 0.2 um = 0.0095
eta change, neutral 500 um, recombining back = -5.6e-07
eta, neutral 50 um, recombining back = 0.8062
eta, neutral 50 um, reflecting back = 0.9221
Debye length = 0.409 um, delta = 0.512 um
eta with linear field cut off at W = 0.8921
loss in this truncated-field model = 0.00298
estimate of that loss = 0.00286
irradiance = 0.10 mW/cm2, flux = 4.28e+14 /cm2/s
peak excess hole density = 1.86e+10 cm^-3
its depth below the depletion edge = 34.8 um
peak excess / donor density = 1.9e-04
eta change from ohmic field, at most = 3.4e-05
photocurrent density = 6.14e-05 A/cm2
dark current, diffusion = 2.4e-10 A/cm2
dark current, depletion generation at full rate over W = 1.9e-07 A/cm2
peak field = 0.0182 MV/cm
peak field / rough breakdown field = 0.061
eta if alpha is 10 % larger = 0.9088
eta if L is halved = 0.8247
OK
```
